\section*{Comment on Transit Time and Drain-Current Delay in a Saturated Transistor}

\section{The argument under review}

The manuscript treats a lateral n-channel 4H-SiC transistor in saturation and predicts the phase of its drain current when a small sinusoidal voltage is applied to the gate. Its argument has three steps. Extra electrons are admitted at the source when the gate voltage rises. They need the transit time $\tau_{\rm tr}$ to reach the drain. The drain current therefore follows the gate voltage with delay $\tau_{\rm tr}$, and its phase is $-\omega\tau_{\rm tr}$. For the authors' device this gives $-72^\circ$ at 30 MHz.

The transit time is calculated correctly. The third step does not follow from the first two, and the manuscript's own transport equations contradict it. I derive both times from those equations below.

\section{Equations and transit time}

The assumptions are the manuscript's: a long channel, constant mobility $\mu$, drift current, the gradual-channel approximation, and no variation of depletion charge along the channel. Let $x$ run from the source at $0$ to the drain at $L$. The gate voltage minus threshold is the overdrive $U(t)$, with dc value $V$, and $\psi(x,t)$ is the channel potential relative to the source. The mobile electron charge per area has magnitude $C_{\rm ox}u$, where
\begin{equation}
u(x,t)=U(t)-\psi(x,t),\qquad u(0,t)=U(t),\qquad u(L,t)=0 .
\end{equation}
The last condition expresses pinch-off at the drain. Source, body and drain are held at fixed voltages.

Electrons drift towards the drain with speed $\mu\,\partial_x\psi=-\mu\,\partial_x u$. Counting current as positive into the drain terminal, and writing $W$ for the channel width, we have
\begin{equation}
I(x,t)=-\mu WC_{\rm ox}\,u\,\partial_x u,\qquad
WC_{\rm ox}\,\partial_t u=-\partial_x I .
\label{eq:transport}
\end{equation}

In the dc state $I$ is independent of $x$. Since $u\,\partial_xu=\partial_x(u^2/2)$, $u^2$ is linear in $x$, and the boundary values give
\begin{equation}
u_0=V\sqrt{1-x/L},\qquad I=\frac{\mu WC_{\rm ox}V^2}{2L},\qquad
g_m=\frac{dI}{dV}=\frac{\mu WC_{\rm ox}V}{L}.
\end{equation}
The electron speed is $I/(WC_{\rm ox}u_0)=\mu V/(2L\sqrt{1-x/L})$. The time needed to travel from the source to $x$ is therefore
\begin{equation}
t(x)=\frac{2L}{\mu V}\int_0^x\sqrt{1-x'/L}\,dx'
=\frac43\,t_0\left[1-(1-x/L)^{3/2}\right],\qquad t_0=\frac{L^2}{\mu V}.
\label{eq:position}
\end{equation}
At $x=L$ this gives $\tau_{\rm tr}=\tfrac43t_0$, as the manuscript states.

\section{What the drain current does}

The drain current is $I_D(t)=I(L,t)$. Integrating the continuity equation from $x$ to $L$ gives
\begin{equation}
I_D(t)=I(x,t)-\int_x^L WC_{\rm ox}\,\partial_tu(x',t)\,dx' .
\end{equation}
Now average over $x$ from $0$ to $L$. In the double integral, a point $x'$ is counted for every $x<x'$, so it receives the weight $x'/L$:
\begin{equation}
I_D(t)=\frac1L\int_0^L I\,dx-\frac{dQ_D}{dt},\qquad
Q_D=\int_0^L\frac{x}{L}\,WC_{\rm ox}u\,dx .
\end{equation}
The mean current depends on the end values of $u$ alone:
\begin{equation}
\frac1L\int_0^L I\,dx=-\frac{\mu WC_{\rm ox}}{2L}\Big[u^2\Big]_0^L
=\frac{\mu WC_{\rm ox}U(t)^2}{2L}=I_{\rm dc}(U(t)).
\end{equation}
Hence
\begin{equation}
I_D(t)=I_{\rm dc}(U(t))-\frac{dQ_D}{dt}.
\label{eq:identity}
\end{equation}
Within the model this holds for large signals too. The first term has no delay at all. The lag comes from the charge that must be stored in the channel, weighted by its distance from the source.

For a small signal let $U=V+{\rm Re}(v\,e^{j\omega t})$, and let $i_d$ be the complex amplitude of the drain current. The factor $d/dt$ in (\ref{eq:identity}) already supplies one power of $\omega$, so to first order $Q_D$ may take its dc form. With $z=1-x/L$,
\begin{equation}
Q_D=WLC_{\rm ox}V\int_0^1(1-z)\sqrt z\,dz
=WLC_{\rm ox}V\left(\frac23-\frac25\right)=\frac4{15}WLC_{\rm ox}V .
\end{equation}
The transadmittance is then
\begin{equation}
y=\frac{i_d}{v}=g_m\left[1-j\omega\tau_1+O(\omega^2)\right],\qquad
\tau_1=\frac1{g_m}\frac{dQ_D}{dV}=\frac4{15}\,t_0=\frac{\tau_{\rm tr}}5 .
\label{eq:delay}
\end{equation}
The manuscript's low-frequency phase is too large by a factor of five.

The same $\tau_1$ appears in the time domain. For a slow ramp $U=V+at$ that stays close to $V$, (\ref{eq:identity}) gives a current change $g_ma(t-\tau_1)$ once the start has died out. For a small step $\Delta V$, integrating (\ref{eq:identity}) over time shows that the charge missing at the drain, relative to an instantaneous response, is $\Delta Q_D=g_m\tau_1\Delta V$. Thus $\tau_1$ is also the mean delay of the step response.

\section{Where the factor of five comes from}

The total mobile charge is
\begin{equation}
Q=WLC_{\rm ox}V\int_0^1\sqrt z\,dz=\frac23WLC_{\rm ox}V ,
\end{equation}
and $Q/I=\tfrac43t_0=\tau_{\rm tr}$. A small signal, however, involves changes of charge and current. Because $Q\propto V$ while $I\propto V^2$,
\begin{equation}
\frac{dQ}{dI}=\frac{Q/V}{2I/V}=\frac{\tau_{\rm tr}}2 .
\end{equation}
Raising the gate voltage speeds up the carriers already present as well as adding new ones, and this gives a factor $\tfrac12$.

The second factor concerns who supplies the added charge. A shortfall of drain current supplies the fraction $(4/15)/(2/3)=2/5$. The source supplies the other $3/5$ by delivering more than its final current for a while. Together,
\begin{equation}
\tau_1=\frac25\times\frac12\,\tau_{\rm tr}=\frac{\tau_{\rm tr}}5 .
\end{equation}
In a numerical solution of (\ref{eq:transport}) for a gate step of 0.1\%, the missing drain charge divided by the added charge was 0.4000.

The manuscript's reasoning would be right for a different kind of transport. Suppose that all carriers moved at a prescribed speed $v_s$, whatever their density. Then $\partial_tu+v_s\partial_xu=0$, the charge pattern would travel rigidly, and the drain current would be $WC_{\rm ox}v_sU(t-L/v_s)$, delayed by the full transit time. This is a kinematic contrast and not a model of a short transistor. In the square-law channel the speed is set by the gradient of $u$, and (\ref{eq:transport}) becomes
\begin{equation}
\partial_tu=\mu\,\partial_x\!\left(u\,\partial_xu\right),
\end{equation}
a nonlinear diffusion equation. A change of $u$ at the source spreads along the channel by altering the field that acts on carriers further on. The carriers that first raise the drain current were already near the drain.

\section{Response beyond first order}

The authors use their phase at a finite frequency, so the first-order result needs a check on its range. Write $u=u_0+{\rm Re}(u_1e^{j\omega t})$ and $p=u_0u_1$, which is the first-order change of $u^2/2$. Linearizing the diffusion equation gives $j\omega u_1=\mu\,\partial_x^2p$. With $u_1=p/(V\sqrt z)$ and $\partial_x^2=L^{-2}\partial_z^2$,
\begin{equation}
\frac{d^2p}{dz^2}=\frac{S}{\sqrt z}\,p,\qquad S=j\omega t_0,\qquad p(0)=0,\quad p(1)=Vv .
\label{eq:linear}
\end{equation}
Insert $p=A\sum_n a_nS^nz^{1+3n/2}$ with $a_0=1$. Both sides then contain the powers $z^{3n/2-1}$, and equating coefficients gives
\begin{equation}
a_n=\frac{a_{n-1}}{\frac{3n}2\left(1+\frac{3n}2\right)},\qquad
a_1=\frac4{15},\qquad a_2=\frac{1}{45}.
\end{equation}
The condition at $z=1$ fixes $A=Vv/D(S)$, where $D=\sum_na_nS^n$. At the drain $i_d=-\mu WC_{\rm ox}\,\partial_xp=(\mu WC_{\rm ox}/L)\,p'(0)$, and $p'(0)=A$. Therefore
\begin{equation}
y=\frac{g_m}{D(S)},\qquad D(S)=1+\frac{4}{15}S+\frac1{45}S^2+\dots
={}_0F_1\!\left(;\tfrac53;\tfrac{4S}9\right).
\end{equation}
The linear term reproduces $\tau_1$ by a second route.

The zeros of $D$ are the values of $S$ for which (\ref{eq:linear}) has a nonzero solution with $p(0)=p(1)=0$. Multiplying by $p^*$ and integrating by parts, with vanishing boundary terms, gives
\begin{equation}
-\int_0^1|p'|^2dz=S\int_0^1\frac{|p|^2}{\sqrt z}\,dz ,
\end{equation}
so every zero is real and negative. Since $D$ is an entire function of order $\tfrac12$, it is the product of its zero factors, $D=\prod_n(1+j\omega\tau_n)$ with $\tau_n>0$. The channel thus acts as a chain of first-order lags. Comparing the terms linear in $\omega$ gives $\sum_n\tau_n=\tau_1$. The largest $\tau_n$ is $0.156\,t_0$.

To second order in $\omega$,
\begin{equation}
|D|^2=\left(1-\frac{\omega^2t_0^2}{45}\right)^2+\left(\frac{4\omega t_0}{15}\right)^2
\simeq1+\frac{2}{75}\,\omega^2t_0^2,\qquad
\frac{|y|}{g_m}\simeq1-\frac{\omega^2t_0^2}{75}.
\end{equation}
A pure delay would leave the magnitude at 1, and a single pole with time constant $\tau_1$ would reduce it by $\tfrac{8}{225}\omega^2t_0^2$. Neither substitute is correct beyond first order.

\section{The authors' device}

The parameters are $L=10\ \mu$m, $W=100\ \mu$m, a 50 nm oxide, $\mu=20\ {\rm cm^2/Vs}$, an overdrive of 10 V and a drain voltage of 12 V at 300 K. Then
\begin{equation}
t_0=\frac{(10^{-3}\ {\rm cm})^2}{(20\ {\rm cm^2/Vs})(10\ {\rm V})}=5.0\ {\rm ns},\qquad
\tau_{\rm tr}=6.67\ {\rm ns},\qquad \tau_1=1.33\ {\rm ns}.
\end{equation}
At 30 MHz, $\omega t_0=0.942$. The manuscript's phase is $-360^\circ\times0.030\ {\rm GHz}\times6.67\ {\rm ns}=-72^\circ$. The full solution gives $-14.3^\circ$. A pure delay $\tau_1$ gives $-14.4^\circ$ and a single pole $-14.1^\circ$, so the first-order time is still a good guide to the phase here. The magnitude is $0.988\,g_m$, in agreement with $1-0.942^2/75$.

The step response shows the physical point directly. After a small gate step the drain current completes half of its rise in 1.12 ns. An electron that entered at the moment of the step has by then used the fraction $1.12/6.67=0.168$ of its transit time. Equation (\ref{eq:position}) places it at
\begin{equation}
\frac xL=1-(1-0.168)^{2/3}\simeq0.12 .
\end{equation}
When it reaches the drain, 0.04\% of the current change remains to be completed.

\section{How far the result applies to a real SiC transistor}

These parameters are rough typical values for a lateral test transistor. The channel is long compared with the roughly 1 $\mu$m or less of SiC power transistors, and the following corrections matter.

Depletion charge varies along the channel. For $10^{16}\ {\rm cm^{-3}}$ acceptors, including it lowers the pinch-off voltage from 10 to 8.7 V and raises the transit time to 7.7 ns and the delay to 1.5 ns. Their ratio becomes 0.196, so one fifth survives to about 2\% of its value. The part of the drain voltage beyond pinch-off shortens the channel by an estimated 0.59 $\mu$m. If the shortened length is treated as fixed, both times fall by about 12\% and their ratio is unchanged; this leaves out the drift across the pinched-off section, roughly 0.05 ns at this mobility, which would raise the ratio by 1 to 3\%. But the pinch-off voltage follows the gate, so a rising gate voltage also moves the pinch-off point towards the drain. The channel then lengthens, which lowers $g_m$ and adds stored charge, and both changes raise the delay relative to the transit time. This effect is not included in the times above, and it is not small when the drain voltage is only a few volts beyond pinch-off. With the same rough shortening estimate, letting the pinch-off point follow the gate slowly raises the ratio from 0.196 to about 0.24 at the 12 V drain voltage used here. For this device one fifth is therefore the ideal long-channel value, with a correction of roughly 20\%. In a 1 $\mu$m channel at the same voltages and doping the shortening would consume more than half the length, and the present model would fail.

Gate-drain overlap adds a current $-j\omega C_{\rm ov}v$ at the drain terminal, and hence a delay $C_{\rm ov}/g_m$. For a rough overlap of 0.5 $\mu$m this is $(0.5/10)\,t_0=0.25$ ns, or 19\% of $\tau_1$. The ratio of one fifth therefore refers to the intrinsic channel, and measured terminal data need this term removed.

Interface traps are the least certain item. With $10^{12}$ to $10^{13}$ states per eV and cm$^2$ over an energy window of 0.2 eV, they could hold between 5\% and 46\% of the gate-induced charge at the source. At the upper end neither $g_m$ nor the delay can be trusted without a trap model. If, as a crude picture, the trapped charge is 46\% of $C_{\rm ox}u$ everywhere, the ratio of the delay to the drift time of a free electron rises from 0.2 to about 0.32 when the traps cannot follow the signal and to about 0.37 when they can. A mobility that depends on gate voltage also changes the ratio. If $\mu\propto u^m$ locally, the steps that led to (\ref{eq:delay}) give $\tau_1/\tau_{\rm tr}=1/(2m+5)$, for example $1/6$ for $m=\tfrac12$; I have not estimated $m$ for this device.

The other omissions estimated here are small. The speed $\mu V/L$ is 1\% of the saturation velocity, and the thermal voltage is 0.3\% of the overdrive, or 0.4\% at 450 K. For a channel on the (0001) face, with three equivalent valleys of in-plane mass about $0.4\,m_e$, the electron sheet density is a third of the thermally available states, so degeneracy is mild; on other faces fewer valleys may be occupied and the fraction is larger. The oxide field of 2.3 MV/cm gives negligible tunnelling, and the drain junction field of 0.24 MV/cm is well below the breakdown field of SiC, which is roughly 2 to 3 MV/cm. Mass anisotropy enters through the channel mobility and the density of states. The remaining values are listed in the numerical output.

\section{Changes requested}

The authors should replace $-\omega\tau_{\rm tr}$ by $-\omega\tau_{\rm tr}/5$ as the low-frequency phase of the intrinsic transadmittance in their ideal long-channel model, and use $g_m/D(j\omega t_0)$ where $\omega t_0$ is not small. They should state that the drain is pinched off and at ac ground, and report the overlap contribution separately. If they infer a transit time from a measured phase, the factor of five may be used only for $\omega t_0$ up to about 1 (at $\omega t_0=10$ the inferred time would be 22\% too short), after the overlap term has been subtracted, and only if the device is shown to follow the square law with little trapped charge and little movement of the pinch-off point with gate voltage.

\section*{Numbers as computed}
\begin{verbatim}
scaled transit time / t0: 1.33333
scaled delay / t0 (grid): 0.26667
delay / transit time (grid): 0.2000
missing drain charge / added charge: 0.4000
missing drain charge, step 1 to 2 (scaled): 0.26668
slowest decay time / t0: 0.1560
sum of all decay times / t0 (grid): 0.26667
channel length: 10.0 um; width: 100 um
oxide thickness: 50 nm; temperature: 300 K
mobility: 20 cm2/Vs; acceptors: 1.0e+16 cm-3
gate overdrive: 10.0 V; drain voltage: 12.0 V
oxide capacitance: 69.06 nF/cm2
drain current: 0.6906 mA
transconductance gm: 0.1381 mS
time scale t0: 5.000 ns
carrier transit time: 6.667 ns
first-order delay: 1.333 ns
half-rise time after small step: 1.121 ns
unsettled part after one transit time: 0.0418 %
test frequency: 30 MHz; omega t0: 0.9425
magnitude y/gm, full solution: 0.9883
phase, full solution: -14.34 deg
phase, single pole: -14.11 deg
phase, pure first-order delay: -14.40 deg
phase, transit time mistaken for delay: -72.00 deg
surface band bending: 2.87 V; body factor: 0.760 V^0.5
pinch-off voltage with depletion charge: 8.70 V
transit time with depletion charge: 7.706 ns
delay with depletion charge: 1.507 ns
their ratio delay/transit: 0.1956
channel shortening estimate: 0.59 um
resulting drop of both times: 11.5 %
gate-drain overlap length (rough): 0.5 um
extra delay from overlap: 0.250 ns
mu V/L over saturation velocity: 1.00 %
thermal voltage / overdrive, 300 K: 0.26 %
thermal voltage / overdrive, 450 K: 0.39 %
trap share of charge, 1e12 /eV cm2, 0.2 eV: 4.6 %
trap share of charge, 1e13 /eV cm2, 0.2 eV: 46.4 %
source sheet density: 4.31e+12 cm-2
sheet density / thermal 2D states: 0.33
oxide field at source: 2.26 MV/cm
log10 of oxide tunnel current in A/cm2: -30.9
drain junction peak field: 0.24 MV/cm
\end{verbatim}
